# Surface Share of Recombination under Exponential Light Absorption: verification in Python

```python
"""Surface share of recombination for exponential light absorption.

Result under test, for a semi-infinite wafer in steady state:
    F = S/(S + D/L) * alpha*L/(1 + alpha*L),   L = sqrt(D*tau)
F      fraction of all generated carriers that recombine at the surface
S      surface recombination velocity (cm/s)
D      minority-carrier diffusion coefficient (cm^2/s)
tau    bulk lifetime (s);  L  diffusion length (cm)
alpha  absorption coefficient (1/cm)
The independent road is a finite-volume solution of the transport equation,
with an optional electrostatic potential in units of kT/e.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def surface_fraction(alpha, S, D, tau):
    L = np.sqrt(D * tau)
    return S / (S + D / L) * alpha * L / (1 + alpha * L)


def profile(x, alpha, S, D, tau):
    """Closed-form excess density for unit photon flux, alpha*L not 1."""
    L = np.sqrt(D * tau)
    amplitude = alpha * tau / (1 - (alpha * L) ** 2)
    ratio = (S + alpha * D) / (S + D / L)
    return amplitude * (np.exp(-alpha * x) - ratio * np.exp(-x / L))


def bernoulli(d):
    small = np.abs(d) < 1e-9
    safe = np.where(small, 1.0, d)
    return np.where(small, 1 - d / 2, safe / np.expm1(safe))


def transport(alpha, S, D, tau, width=None, S_back=0.0, cells=8000,
              potential=None, source_depth=None):
    """Return nodes, density for unit flux, surface loss per generated carrier."""
    if width is None:  # deep enough to stand for a semi-infinite wafer
        width = 25 * max(np.sqrt(D * tau), 1 / alpha)
    stretch = 12.0
    x = width * np.sinh(stretch * np.linspace(0, 1, cells + 1)) / np.sinh(stretch)
    h = np.diff(x)
    edges = np.concatenate(([0.0], (x[1:] + x[:-1]) / 2, [x[-1]]))
    if source_depth is None:
        source = -np.diff(np.exp(-alpha * edges))
    else:
        node = np.argmin(np.abs(x - source_depth))
        source = np.zeros(cells + 1)
        source[node] = 1.0
    u = np.zeros(cells + 1) if potential is None else potential(x)
    step = np.diff(u)
    out = D / h * bernoulli(-step)   # flux to the right per density at left node
    back = D / h * bernoulli(step)   # flux to the left per density at right node
    bands = np.zeros((3, cells + 1))
    bands[1] = np.diff(edges) / tau
    bands[1, :-1] += out
    bands[1, 1:] += back
    bands[1, 0] += S
    bands[1, -1] += S_back
    bands[0, 1:] = -back
    bands[2, :-1] = -out
    n = solve_banded((1, 1), bands, source)
    return x, n, S * n[0] / source.sum()


# Rough typical values for lightly doped p-type silicon under oxide
T = 300.0
mobility = 1100.0
tau = 1e-5
acceptors = 1e16
kT_volt = const.k * T / const.e
D = mobility * kT_volt
L = np.sqrt(D * tau)
velocities = [10.0, 1e3, 1e5]
light = {500: 1e4, 800: 850.0, 1000: 60.0}   # wavelength nm: alpha 1/cm
S0, a0 = 1e3, light[800]

# Surface fraction against the transport solution, also at alpha*L = 1
worst = 0.0
for S in velocities:
    for alpha in list(light.values()) + [1 / L, 0.1 / L]:
        numeric = transport(alpha, S, D, tau)[2]
        worst = max(worst, abs(numeric / surface_fraction(alpha, S, D, tau) - 1))
assert worst < 5e-5   # second-order mesh error and roundoff
mesh_shift = abs(transport(a0, S0, D, tau)[2]
                 - transport(a0, S0, D, tau, cells=16000)[2])
assert mesh_shift < 1e-5

# Loss probability of a carrier born at one depth
for depth in (0.1 * L, 0.7 * L, 2 * L):
    x, n, loss = transport(a0, S0, D, tau, source_depth=depth)
    born = x[np.argmin(np.abs(x - depth))]
    assert abs(loss / (S0 / (S0 + D / L) * np.exp(-born / L)) - 1) < 5e-5

# Density profiles, general case and alpha*L = 1
x, n, loss = transport(a0, S0, D, tau)
assert np.max(np.abs(n - profile(x, a0, S0, D, tau))) < 5e-5 * n.max()
x, n, loss = transport(1 / L, S0, D, tau)
equal_case = tau / (2 * L) * np.exp(-x / L) * (x / L + 1 / (1 + S0 * L / D))
assert np.max(np.abs(n - equal_case)) < 5e-5 * n.max()

# Bulk share by quadrature of the closed profile
bulk_share = quad(lambda z: L * profile(z * L, a0, S0, D, tau) / tau,
                  0, 40, epsabs=1e-11, limit=300)[0]
F0 = surface_fraction(a0, S0, D, tau)
assert abs(bulk_share + F0 - 1) < 1e-7

# Limits and the lifetime trend, all from the transport solution
assert abs(transport(a0, 1e12, D, tau)[2] - a0 * L / (1 + a0 * L)) < 5e-5
assert abs(transport(1e7, S0, D, tau)[2] - S0 / (S0 + D / L)) < 5e-5
F_long_numeric = transport(a0, S0, D, 10 * tau)[2]
assert F_long_numeric > transport(a0, S0, D, tau)[2]

# Finite wafer: back face perfectly reflecting or absorbing for carriers; no light reflected there
wafer = 0.05
finite = {}
for nm, alpha in light.items():
    mirror = transport(alpha, S0, D, tau, width=wafer)[2]
    sink = transport(alpha, S0, D, tau, width=wafer, S_back=1e12)[2]
    assert sink < mirror
    finite[nm] = (mirror, sink, np.exp(-alpha * wafer))

# Injection level: highest density over all listed cases
flux = 1e15
peak = max(transport(a, S, D, tau)[1].max()
           for a in light.values() for S in velocities)
injection = flux * peak / acceptors
assert injection < 1e-2

# Band bending by positive oxide charge; minority charge neglected
oxide_charge = 5e10
permittivity = 11.7 * const.epsilon_0
debye = 100 * np.sqrt(permittivity * kT_volt / (const.e * acceptors * 1e6))
target = (oxide_charge / (acceptors * debye)) ** 2 / 2
u_surface = brentq(lambda u: np.expm1(-u) + u - target, 1e-6, 50)
bending = solve_ivp(
    lambda s, u: -np.sqrt(2 * np.maximum(np.expm1(-u) + u, 0)),
    (0, 15), [u_surface], rtol=1e-8, atol=1e-11, dense_output=True)


def potential(x):
    scaled = x / debye
    return np.where(scaled < 15, bending.sol(np.minimum(scaled, 15))[0], 0.0)


x, n_bent, F_bent = transport(a0, S0, D, tau, potential=potential)
S_effective = S0 * np.exp(u_surface)
F_effective = surface_fraction(a0, S_effective, D, tau)
assert abs(F_bent - F_effective) < 3e-3   # layer is thin but not of zero width
hole_surface = acceptors * np.exp(-u_surface)
electron_surface = flux * n_bent[0]
assert electron_surface < 0.01 * hole_surface   # electrons limit recombination at deep states if both capture velocities are similar

# Warmer wafer (rough mobility law T^-2.3), doubled alpha, mean free path
T_hot = 350.0
D_hot = mobility * (T_hot / T) ** -2.3 * const.k * T_hot / const.e
F_hot = surface_fraction(a0, S0, D_hot, tau)
F_double = surface_fraction(2 * a0, S0, D, tau)
mass = 0.27 * const.m_e
v_mean = 100 * np.sqrt(8 * const.k * T / (np.pi * mass))
free_path = 3 * D / v_mean
shortest_depth = 1 / max(light.values())

print(f"Temperature: {T:.0f} K")
print(f"Electron mobility (rough): {mobility:.0f} cm2/Vs")
print(f"Bulk lifetime (rough): {tau*1e6:.0f} us")
print(f"Acceptor density: {acceptors:.1e} cm^-3")
print(f"Thermal voltage kT/e: {kT_volt*1e3:.2f} mV")
print(f"Diffusion coefficient D: {D:.2f} cm2/s")
print(f"Diffusion length L: {L*1e4:.1f} um")
print(f"Diffusion velocity D/L: {D/L:.0f} cm/s")
for nm, alpha in light.items():
    print(f"{nm} nm: alpha (rough) {alpha:.0f} cm^-1, alpha*L {alpha*L:.3f},"
          f" depth factor {alpha*L/(1+alpha*L):.4f}")
for S in velocities:
    row = ", ".join(f"{nm} nm {surface_fraction(a, S, D, tau):.4f}"
                    for nm, a in light.items())
    print(f"S {S:.0f} cm/s: surface factor {S/(S+D/L):.4f}; F: {row}")
print(f"Main case: S {S0:.0f} cm/s, alpha {a0:.0f} cm^-1")
print(f"  F from formula: {F0:.5f}")
print(f"  F from transport solution: {transport(a0, S0, D, tau)[2]:.5f}")
print(f"  bulk share by quadrature: {bulk_share:.5f}")
print(f"  F with lifetime x10: {surface_fraction(a0, S0, D, 10*tau):.4f}")
print(f"Largest relative deviation, 15 cases: {worst:.1e}")
print(f"Shift of F on halving the mesh: {mesh_shift:.1e}")
print(f"Finite wafer: {wafer*1e4:.0f} um, S {S0:.0f} cm/s, per absorbed photon, no light reflected at back")
for nm, (mirror, sink, passed) in finite.items():
    print(f"  {nm} nm: F reflecting back {mirror:.4f},"
          f" absorbing back {sink:.4f}, light reaching back {passed:.1e}")
print(f"Photon flux entering: {flux:.1e} cm^-2 s^-1")
print(f"Highest excess density / acceptors: {injection:.1e}")
print(f"Flux for a ratio of 0.01: {0.01*acceptors/peak:.1e} cm^-2 s^-1")
print(f"Oxide charge: {oxide_charge:.1e} cm^-2")
print(f"  Debye length: {debye*1e7:.1f} nm")
print(f"  surface potential: {u_surface*kT_volt*1e3:.1f} mV")
print(f"  surface potential / (kT/e): {u_surface:.3f}")
print(f"  local S {S0:.0f} becomes effective S: {S_effective:.0f} cm/s")
print(f"  F drift-diffusion: {F_bent:.4f}")
print(f"  F formula with effective S: {F_effective:.4f}")
print(f"  surface electrons / holes: {electron_surface/hole_surface:.1e}")
print(f"At {T_hot:.0f} K: D {D_hot:.2f} cm2/s, F {F_hot:.4f}"
      " (tau, S, alpha held)")
print(f"F with alpha doubled: {F_double:.4f}")
print(f"Electron mean free path (rough): {free_path*1e7:.0f} nm")
print(f"Shortest absorption depth: {shortest_depth*1e7:.0f} nm")
print("PASS")
```

Printed output:

```
Temperature: 300 K
Electron mobility (rough): 1100 cm2/Vs
Bulk lifetime (rough): 10 us
Acceptor density: 1.0e+16 cm^-3
Thermal voltage kT/e: 25.85 mV
Diffusion coefficient D: 28.44 cm2/s
Diffusion length L: 168.6 um
Diffusion velocity D/L: 1686 cm/s
500 nm: alpha (rough) 10000 cm^-1, alpha*L 168.633, depth factor 0.9941
800 nm: alpha (rough) 850 cm^-1, alpha*L 14.334, depth factor 0.9348
1000 nm: alpha (rough) 60 cm^-1, alpha*L 1.012, depth factor 0.5029
S 10 cm/s: surface factor 0.0059; F: 500 nm 0.0059, 800 nm 0.0055, 1000 nm 0.0030
S 1000 cm/s: surface factor 0.3723; F: 500 nm 0.3701, 800 nm 0.3480, 1000 nm 0.1872
S 100000 cm/s: surface factor 0.9834; F: 500 nm 0.9776, 800 nm 0.9193, 1000 nm 0.4946
Main case: S 1000 cm/s, alpha 850 cm^-1
  F from formula: 0.34798
  F from transport solution: 0.34798
  bulk share by quadrature: 0.65202
  F with lifetime x10: 0.6381
Largest relative deviation, 15 cases: 1.5e-07
Shift of F on halving the mesh: 1.7e-08
Finite wafer: 500 um, S 1000 cm/s, per absorbed photon, no light reflected at back
  500 nm: F reflecting back 0.3713, absorbing back 0.3688, light reaching back 7.1e-218
  800 nm: F reflecting back 0.3493, absorbing back 0.3467, light reaching back 3.5e-19
  1000 nm: F reflecting back 0.1997, absorbing back 0.1933, light reaching back 5.0e-02
Photon flux entering: 1.0e+15 cm^-2 s^-1
Highest excess density / acceptors: 5.9e-05
Flux for a ratio of 0.01: 1.7e+17 cm^-2 s^-1
Oxide charge: 5.0e+10 cm^-2
  Debye length: 40.9 nm
  surface potential: 39.6 mV
  surface potential / (kT/e): 1.532
  local S 1000 becomes effective S: 4626 cm/s
  F drift-diffusion: 0.6851
  F formula with effective S: 0.6850
  surface electrons / holes: 3.2e-04
At 350 K: D 23.27 cm2/s, F 0.3676 (tau, S, alpha held)
F with alpha doubled: 0.3597
Electron mean free path (rough): 41 nm
Shortest absorption depth: 1000 nm
PASS
```
